**Urbach energy from frozen and thermal bond disorder**

The program examines E_U(T) = A[σ_s² + (ħ/2mω) coth(ħω/2k_BT)], where σ_s is the frozen rms displacement, m and ω are the mass and angular frequency of the effective mode, and A is the disorder coefficient. It asserts that the variances add by diagonalizing displaced harmonic wells on a grid, including wells whose stiffness is correlated with their frozen offset. Random potentials on a one-dimensional ring are diagonalized to test the leading tail exponent and the linear dependence of its slope energy on variance at fixed depth. Quadrature over a Gaussian spread of local gaps confirms that the slope energy follows the variance at fixed depth but the rms disorder at fixed absorption. Franck–Condon sums test the formula used to estimate the effect of quantum nuclear motion. For rough parameters in the regime of vitreous silica, the output gives E_U = 55.4 meV at 300 K and 88 meV at 1000 K. A law linear in rms displacement, matched at 300 K, would give 70 meV at 1000 K. The program also prints the shifts caused by anharmonicity, a spread of mode energies and quantum nuclei; these are model estimates, not measured values.

## Check in Python

```python
"""
Result under test: frozen and harmonic thermal bond displacements add as variances,
    sigma^2(T) = sigma_s^2 + hbar/(2 m w) coth(hbar w / 2 kB T),
and an Urbach energy linear in mean-square displacement is then
    E_U(T) = A sigma^2(T) = E_s + E_0 coth(theta / 2T).
sigma_s: frozen rms displacement; m, w: mass and angular frequency of the mode;
A: disorder coefficient; theta = hbar w / kB; E_s = A sigma_s^2;
E_0 = A hbar/(2 m w).  Lengths are in pm and energies in eV unless stated.
The random-potential test uses reduced units: length = correlation length xi,
energy = hbar^2/(carrier mass * xi^2).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import logsumexp

# ---------- model parameters (rough, regime of vitreous silica) ----------
mass_u = 16.0
quantum = 0.055            # hbar w, eV
frozen_rms = 7.0           # pm
coefficient = 0.7e-3       # A, eV/pm^2
anharmonic_range = 0.01    # inverse length of the anharmonic well, 1/pm
band_low, band_high = 0.035, 0.075   # spread of mode energies, eV

kB = const.k / const.e
mass = mass_u * const.atomic_mass
hbar2_over_m = const.hbar**2 / mass / const.e * 1e24      # eV pm^2
stiffness = quantum**2 / hbar2_over_m                     # m w^2, eV/pm^2
theta = quantum / kB


def thermal_variance(mode_energy, temperature):
    return hbar2_over_m / (2 * mode_energy) / np.tanh(
        mode_energy / (2 * kB * temperature))


def total_variance(temperature):
    return frozen_rms**2 + thermal_variance(quantum, temperature)


def urbach(temperature):
    return coefficient * total_variance(temperature)


# ---------- displaced wells diagonalized on a grid ----------
grid = np.linspace(-130.0, 130.0, 181)
step = grid[1] - grid[0]
offset = np.subtract.outer(np.arange(grid.size), np.arange(grid.size))
safe = np.where(offset == 0, 1, offset)
kinetic_grid = hbar2_over_m / (2 * step**2) * np.where(
    offset == 0, np.pi**2 / 3, 2.0 * (-1.0)**np.abs(offset) / safe**2)
nodes, weights = np.polynomial.hermite_e.hermegauss(7)
weights = weights / weights.sum()


def ensemble_variance(wells, temperature):
    """Variance of position over all sites and thermal states."""
    first = second = 0.0
    for weight, well in zip(weights, wells):
        levels, states = np.linalg.eigh(kinetic_grid + np.diag(well))
        occupation = np.exp(-(levels - levels[0]) / (kB * temperature))
        density = states**2 @ (occupation / occupation.sum())
        first += weight * (density @ grid)
        second += weight * (density @ grid**2)
    return second - first**2


# Stiffness correlated with the frozen offset: the variances must still add.
site_energy = quantum * np.exp(0.1 * nodes)
correlated_wells = [0.5 * e**2 / hbar2_over_m * (grid - frozen_rms * z)**2
                    for e, z in zip(site_energy, nodes)]
quadrature_error = 0.0
for temp in (50.0, 300.0, 1000.0):
    measured = ensemble_variance(correlated_wells, temp)
    predicted = frozen_rms**2 + weights @ thermal_variance(site_energy, temp)
    quadrature_error = max(quadrature_error, abs(measured / predicted - 1))
assert quadrature_error < 1e-5

# Equal stiffness: the Urbach formula and its hot slope from grid variances.
equal_wells = [0.5 * stiffness * (grid - frozen_rms * z)**2 for z in nodes]
for temp in (10.0, 300.0, 1000.0):
    assert abs(coefficient * ensemble_variance(equal_wells, temp)
               / urbach(temp) - 1) < 1e-5
hot_slope = coefficient * kB / stiffness
grid_slope = coefficient * (ensemble_variance(equal_wells, 2000.0)
                            - ensemble_variance(equal_wells, 1800.0)) / 200.0
assert abs(grid_slope / hot_slope - 1) < 0.015   # next term is theta^2/(12 T^2)

frozen_part = coefficient * frozen_rms**2
zero_part = coefficient * hbar2_over_m / (2 * quantum)
crossover = theta / (2 * np.arctanh(zero_part / frozen_part))
crossover_root = brentq(lambda t: thermal_variance(quantum, t) - frozen_rms**2,
                        10.0, 5000.0)
assert abs(crossover / crossover_root - 1) < 1e-8

# ---------- tail of a random potential on a ring ----------
sites, spacing = 40, 0.3
unit = np.eye(sites)
kinetic = (2 * unit - np.roll(unit, 1, axis=0)
           - np.roll(unit, -1, axis=0)) / (2 * spacing**2)
separation = np.abs(np.subtract.outer(np.arange(sites), np.arange(sites)))
separation = spacing * np.minimum(separation, sites - separation)
correlation = np.exp(-separation**2 / 2)


def optimal_well(depth):
    """Cheapest Gaussian fluctuation that binds a state at -depth."""
    green = np.linalg.inv(kinetic + depth * unit)
    psi = np.exp(-separation[sites // 2]**2 / 2)
    psi /= np.linalg.norm(psi)
    previous = 0.0
    for _ in range(20000):
        psi = green @ ((correlation @ psi**2) * psi)
        psi /= np.linalg.norm(psi)
        density = psi**2
        overlap = density @ correlation @ density
        strength = (depth + psi @ kinetic @ psi) / overlap
        if abs(strength - previous) < 1e-10 * strength:
            return strength, 0.5 * strength**2 * overlap, density
        previous = strength
    raise RuntimeError("optimal well did not converge")


depth = 0.5
strength, exponent, density = optimal_well(depth)
exponent_slope = (optimal_well(depth + 0.005)[1]
                  - optimal_well(depth - 0.005)[1]) / 0.01
assert abs(exponent_slope / strength - 1) < 1e-3

values, vectors = np.linalg.eigh(correlation)
root = (vectors * np.sqrt(np.clip(values, 0, None))) @ vectors.T
translates = np.array([np.roll(density, j) for j in range(sites)])
rng = np.random.default_rng(12345)


def sampled_tail(width, samples=5000):
    """ln P(ground level < -depth) and local slope energy, by diagonalization."""
    fields = (width * rng.standard_normal((samples, sites)) @ root
              - strength * correlation @ density)
    log_ratio = logsumexp(-strength * fields @ translates.T / width**2
                          - exponent / width**2, axis=1) - np.log(sites)
    ground = np.concatenate([
        np.linalg.eigvalsh(kinetic + part[:, :, None] * unit)[:, 0]
        for part in np.array_split(fields, 10)])

    def log_probability(limit):
        return np.log(np.mean(np.where(ground < -limit, np.exp(-log_ratio), 0)))

    half = 0.02
    slope = (log_probability(depth - half)
             - log_probability(depth + half)) / (2 * half)
    return log_probability(depth), 1 / slope


width_a, width_b = 0.10, 0.125
log_a, slope_a = sampled_tail(width_a)
log_b, slope_b = sampled_tail(width_b)
sampled_exponent = (log_b - log_a) / (1 / width_a**2 - 1 / width_b**2)
# Tolerances cover sampling noise and corrections beyond the leading exponent.
assert abs(sampled_exponent / exponent - 1) < 0.05
assert abs(slope_a * strength / width_a**2 - 1) < 0.12
assert abs(slope_b * strength / width_b**2 - 1) < 0.12
variance_ratio = (width_b / width_a)**2
assert abs(slope_b / slope_a / variance_ratio - 1) < 0.10


# ---------- local Gaussian spread of gaps with a square-root edge ----------
def log_absorption(below, width):
    scale = width**2 / below
    integral = quad(lambda v: np.sqrt(v) * np.exp(
        -(below * scale * v + (scale * v)**2 / 2) / width**2), 0, 40)[0]
    return (-below**2 / (2 * width**2)
            + np.log(scale**1.5 * integral / (width * np.sqrt(2 * np.pi))))


def local_slope_energy(below, width):
    h = 1e-3 * below
    return 2 * h / (log_absorption(below - h, width)
                    - log_absorption(below + h, width))


fixed_depth_ratio = local_slope_energy(2.0, 0.3) / local_slope_energy(2.0, 0.2)
level_depths = [brentq(lambda d: log_absorption(d, w) + 20, 0.5 * w, 20 * w)
                for w in (0.2, 0.3)]
fixed_level_ratio = (local_slope_energy(level_depths[1], 0.3)
                     / local_slope_energy(level_depths[0], 0.2))
assert abs(fixed_depth_ratio / 1.5**2 - 1) < 0.03
assert abs(fixed_level_ratio / 1.5 - 1) < 0.02


# ---------- quantum nuclei: exact exponential moment of the line ----------
def moment_exponent(x, bose):
    return (bose + 1) * (np.exp(-x) - 1 + x) + bose * (np.exp(x) - 1 - x)


def quantum_factor(x, bose):
    return moment_exponent(x, bose) / (0.5 * x**2 * (2 * bose + 1))


levels_kept, coupling, inverse_heat, x_test = 90, 0.9, 1.2, 0.7
number = np.arange(levels_kept)
lowering = np.diag(np.sqrt(number[1:]), 1)
excited, overlaps = np.linalg.eigh(
    np.diag(number.astype(float)) + coupling * (lowering + lowering.T))
population = np.exp(-inverse_heat * number)
population /= population.sum()
line_energy = excited[None, :] - number[:, None]
moment = np.sum(population[:, None] * overlaps**2
                * np.exp(-x_test * line_energy))
bose_test = 1 / np.expm1(inverse_heat)
assert abs(np.log(moment) / (coupling**2 * moment_exponent(x_test, bose_test))
           - 1) < 1e-5


# ---------- neglected effects at the example's own numbers ----------
def anharmonic_urbach(temperature):
    a = anharmonic_range
    well = 0.5 * stiffness * (grid**2 - a * grid**3 + 7 / 12 * a**2 * grid**4)
    wells = []
    for z in nodes:
        s = frozen_rms * z
        force = 0.5 * stiffness * (2 * s - 3 * a * s**2 + 7 / 3 * a**2 * s**3)
        wells.append(well - force * grid)
    return coefficient * ensemble_variance(wells, temperature)


def spread_urbach(temperature):
    mean = quad(lambda e: thermal_variance(e, temperature),
                band_low, band_high)[0] / (band_high - band_low)
    return coefficient * (frozen_rms**2 + mean)


def quantum_urbach(temperature):
    bose = 1 / np.expm1(quantum / (kB * temperature))
    factor = quantum_factor(quantum / urbach(temperature), bose)
    thermal = coefficient * thermal_variance(quantum, temperature)
    return factor, frozen_part + factor * thermal


# ---------- printed numbers ----------
print(f"mode mass = {mass_u:.1f} u; mode energy = {quantum*1e3:.1f} meV")
print(f"frozen rms displacement = {frozen_rms:.2f} pm")
print(f"disorder coefficient A = {coefficient*1e3:.2f} meV/pm^2")
print(f"mode temperature theta = {theta:.1f} K")
print(f"stiffness m w^2 = {stiffness*1e3:.4f} meV/pm^2")
print(f"zero-point variance = {hbar2_over_m/(2*quantum):.2f} pm^2")
print(f"frozen part E_s = {frozen_part*1e3:.2f} meV")
print(f"zero-point part E_0 = {zero_part*1e3:.2f} meV")
for temp in (10.0, 300.0, 600.0, 1000.0):
    print(f"T = {temp:.0f} K: thermal rms = "
          f"{np.sqrt(thermal_variance(quantum, temp)):.2f} pm, total rms = "
          f"{np.sqrt(total_variance(temp)):.2f} pm, "
          f"E_U = {urbach(temp)*1e3:.2f} meV")
print(f"hot slope of E_U = {hot_slope*1e3:.4f} meV/K")
print(f"thermal part equals frozen part at T* = {crossover:.1f} K")
print(f"largest relative error of variance sum = {quadrature_error:.1e}")
print(f"random ring: depth = {depth:.2f}, strength lambda = {strength:.4f} "
      "(reduced units)")
print(f"tail exponent b: optimal well = {exponent:.4f}, "
      f"sampled = {sampled_exponent:.4f} (reduced units)")
for width, slope in ((width_a, slope_a), (width_b, slope_b)):
    print(f"width W = {width:.3f}: slope energy sampled = {slope:.5f}, "
          f"W^2/lambda = {width**2/strength:.5f} (reduced units)")
print(f"ring: variance ratio = {variance_ratio:.4f}, "
      f"slope-energy ratio = {slope_b/slope_a:.4f}")
print("local gaps, rms ratio 1.5: slope-energy ratio at fixed depth = "
      f"{fixed_depth_ratio:.3f}, at fixed absorption = {fixed_level_ratio:.3f}")
print(f"anharmonic inverse length = {anharmonic_range:.3f} 1/pm")
print(f"mode-energy spread = {band_low*1e3:.0f} to {band_high*1e3:.0f} meV")
for temp in (10.0, 300.0, 1000.0):
    factor, corrected = quantum_urbach(temp)
    print(f"T = {temp:.0f} K: E_U anharmonic = "
          f"{anharmonic_urbach(temp)*1e3:.2f} meV, mode spread = "
          f"{spread_urbach(temp)*1e3:.2f} meV")
    print(f"T = {temp:.0f} K: quantum factor F = {factor:.3f}, "
          f"E_U with F = {corrected*1e3:.2f} meV")
rms_law = urbach(300.0) * np.sqrt(total_variance(1000.0) / total_variance(300.0))
print("E_U at 1000 K if linear in rms, matched at 300 K = "
      f"{rms_law*1e3:.2f} meV")
print("ALL CHECKS PASSED")
```

Output:

```
mode mass = 16.0 u; mode energy = 55.0 meV
frozen rms displacement = 7.00 pm
disorder coefficient A = 0.70 meV/pm^2
mode temperature theta = 638.2 K
stiffness m w^2 = 1.1579 meV/pm^2
zero-point variance = 23.75 pm^2
frozen part E_s = 34.30 meV
zero-point part E_0 = 16.63 meV
T = 10 K: thermal rms = 4.87 pm, total rms = 8.53 pm, E_U = 50.93 meV
T = 300 K: thermal rms = 5.49 pm, total rms = 8.90 pm, E_U = 55.42 meV
T = 600 K: thermal rms = 6.98 pm, total rms = 9.89 pm, E_U = 68.45 meV
T = 1000 K: thermal rms = 8.77 pm, total rms = 11.22 pm, E_U = 88.15 meV
hot slope of E_U = 0.0521 meV/K
thermal part equals frozen part at T* = 603.1 K
largest relative error of variance sum = 8.9e-15
random ring: depth = 0.50, strength lambda = 1.1040 (reduced units)
tail exponent b: optimal well = 0.3337, sampled = 0.3350 (reduced units)
width W = 0.100: slope energy sampled = 0.00885, W^2/lambda = 0.00906 (reduced units)
width W = 0.125: slope energy sampled = 0.01394, W^2/lambda = 0.01415 (reduced units)
ring: variance ratio = 1.5625, slope-energy ratio = 1.5739
local gaps, rms ratio 1.5: slope-energy ratio at fixed depth = 2.212, at fixed absorption = 1.491
anharmonic inverse length = 0.010 1/pm
mode-energy spread = 35 to 75 meV
T = 10 K: E_U anharmonic = 51.60 meV, mode spread = 51.72 meV
T = 10 K: quantum factor F = 0.719, E_U with F = 46.26 meV
T = 300 K: E_U anharmonic = 56.92 meV, mode spread = 57.79 meV
T = 300 K: quantum factor F = 0.811, E_U with F = 51.44 meV
T = 1000 K: E_U anharmonic = 94.25 meV, mode spread = 96.09 meV
T = 1000 K: quantum factor F = 0.967, E_U with F = 86.40 meV
E_U at 1000 K if linear in rms, matched at 300 K = 69.90 meV
ALL CHECKS PASSED
```
